# Eyring Flow of Oxide and Stress Relaxation at Fixed Strain: a program that tests the result

```python
"""
Eyring flow and stress relaxation of an oxide at fixed strain.

Results under test:
  plastic shear rate = r0*sinh(s/s0), with s0 = 2kT/V, from biased hopping;
  at fixed total strain tanh(s/2s0) = tanh(s(0)/2s0)*exp(-t/tau).
Symbols: s shear stress, V activation volume, eta0 = s0/r0 viscosity at
zero stress, G shear modulus, tau = eta0/G in shear, u = s/s0.
For a film with equal in-plane stresses S: s = S/sqrt(3) and
tau = 6*eta0*(1-nu)/E, with E Young's modulus and nu Poisson's ratio.
Stresses are magnitudes. SI units inside, engineering units in the output.
"""
import numpy as np
from scipy.constants import k as kB, h as planck, e as charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Round model parameters for a thermal oxide film on silicon
T = 1200.0
V = 0.3e-27
eta0 = 3e14
E = 70e9
nu = 0.17
S_init = 500e6
strain_per_hop = 1.0
film_thickness = 100e-9
wafer_thickness = 0.7e-3
M_wafer = 180e9
hour = 3600.0

kT = kB * T
s0 = 2 * kT / V
r0 = s0 / eta0
G = E / (2 * (1 + nu))
M = E / (1 - nu)
tau_shear = eta0 / G
tau_film = 6 * eta0 / M
s_init = S_init / np.sqrt(3)
u0 = s_init / s0
k0 = r0 / (2 * strain_per_hop)
Q = kT * np.log(kT / (planck * k0))
bias = s_init * V / 2


def reduced_stress(t_over_tau, u_start):
    """Closed relaxation law for u = s/s0."""
    return 2 * np.arctanh(np.tanh(u_start / 2) * np.exp(-t_over_tau))


# Test 1: Brownian motion in a tilted cosine landscape, no hopping rates used.
def brownian_rate(q, tilt, n=800):
    """Net periods per time / (D/L^2), and the same divided by 1-exp(-tilt)."""
    x = np.arange(n) / n
    z = np.arange(n) / n
    energy = lambda y: -0.5 * q * np.cos(2 * np.pi * y)
    exponent = energy(x[:, None] + z) - energy(x)[:, None] - tilt * z
    mobility = 1 / np.mean(np.exp(exponent))
    return -np.expm1(-tilt) * mobility, mobility


def ratio_to_sinh(q, u):
    """Brownian rate over the sinh law that has the same low-stress slope."""
    rate = brownian_rate(q, 2 * u)[0]
    slope = brownian_rate(q, 0.0)[1]
    return rate / (2 * slope * np.sinh(u))


q = Q / kT
ratio = ratio_to_sinh(q, u0)
ratio_high = ratio_to_sinh(2 * q, u0)
assert abs(ratio - 1) < 0.05
assert 1.85 < (1 - ratio) / (1 - ratio_high) < 2.15
tilt_fraction = 2 * u0 / (np.pi * q)
log_correction = -2 * u0**2 / (np.pi**2 * q)
log_prefactor = 0.5 * np.log(1 - tilt_fraction**2)
assert abs(np.log(ratio) / (log_correction + log_prefactor) - 1) < 0.05

# Test 2: simple shear at fixed strain, integrated numerically.
def integrate_shear(u_start, times_over_tau):
    rhs = lambda t, s: -G * r0 * np.sinh(s / s0) * tau_shear / s0 * s0
    sol = solve_ivp(rhs, (0, times_over_tau[-1]), [u_start * s0],
                    method="Radau", t_eval=times_over_tau,
                    rtol=1e-9, atol=1e-9 * s0)
    assert sol.success
    return sol.y[0] / s0


times = np.array([0.1, 0.5, 1.0, 2.0, 6.0])
u_num = integrate_shear(u0, times)
assert np.allclose(u_num, reduced_stress(times, u0), rtol=1e-5)
decay_slope = np.polyfit(times, np.log(np.tanh(u_num / 2)), 1)[0]
assert abs(decay_slope + 1) < 1e-5
late_factor = 2 * np.tanh(u0 / 2) / u0
assert abs(u_num[-1] * np.exp(6.0) / u0 / late_factor - 1) < 1e-4

# Early logarithmic law, and loss of memory of a very large initial stress
u_early = integrate_shear(8.0, np.array([0.01]))[0]
assert abs(u_early + np.log(np.exp(-8.0) + 0.005)) < 0.01
u_ceiling = np.log(1 / np.tanh(0.5))
u_from_large = integrate_shear(20.0, np.array([1.0]))[0]
assert abs(u_from_large - u_ceiling) < 1e-5
assert u_num[2] < u_ceiling

# Test 3: film from the stress tensor, in-plane strain fixed, free surface.
compliance = np.array([[1.0, -nu], [-nu, 1.0]]) / E


def film_rhs(t, in_plane):
    stress = np.array([in_plane[0], in_plane[1], 0.0])
    deviator = stress - stress.mean()
    shear = np.sqrt(0.5 * np.sum(deviator**2))
    plastic = deviator / (2 * shear) * r0 * np.sinh(shear / s0)
    return -np.linalg.solve(compliance, plastic[:2])


t_half = tau_film * np.log(np.tanh(u0 / 2) / np.tanh(u0 / 4))
t_half_newton = tau_film * np.log(2)
table_hours = np.array([1.0, 2.0, 4.0, 8.0, 16.0])
check_times = np.sort(np.append(table_hours * hour, t_half))
film = solve_ivp(film_rhs, (0, check_times[-1]), [S_init, S_init],
                 method="LSODA", t_eval=check_times, rtol=1e-9, atol=1e-2)
assert film.success
film_formula = np.sqrt(3) * s0 * reduced_stress(check_times / tau_film, u0)
assert np.allclose(film.y[0], film_formula, rtol=1e-5)
half_index = int(np.argmin(abs(check_times - t_half)))
assert abs(film.y[0][half_index] / S_init - 0.5) < 1e-5

# Sizes of neglected effects
# Pressure 2S/3 slows flow by exp(-pressure*pressure_volume/kT).
pressure_volume = 0.1 * V


def half_time_pressure(volume):
    c = 2 / np.sqrt(3) * s0 * volume / kT
    return tau_film * quad(lambda u: np.exp(c * u) / np.sinh(u),
                           u0 / 2, u0)[0]


assert abs(half_time_pressure(0.0) / t_half - 1) < 1e-8
t_half_pressure = half_time_pressure(pressure_volume)

# Gaussian spread of barriers, each region held at fixed strain
barrier_spread = 0.1 * charge
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()


def mean_stress_fraction(t, spread):
    local_tau = tau_film * np.exp(spread * nodes / kT)
    return np.sum(weights * reduced_stress(t / local_tau, u0)) / u0


def half_time_spread(spread):
    return brentq(lambda t: mean_stress_fraction(t, spread) - 0.5,
                  1e-3 * tau_film, 20 * tau_film)


assert abs(half_time_spread(0.0) / t_half - 1) < 1e-8
t_half_spread = half_time_spread(barrier_spread)

viscosity_10K = np.exp(Q / kB * (1 / T - 1 / (T + 10)))
wafer_compliance = 4 * M * film_thickness / (M_wafer * wafer_thickness)
expansion_difference = 3e-6
cooling_stress = M * expansion_difference * (T - 300)

MPa = 1e6
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT/charge:.4f} eV")
print(f"activation volume V: {V*1e27:.2f} nm^3")
print(f"zero-stress viscosity eta0: {eta0:.1e} Pa s")
print(f"Young's modulus E: {E/1e9:.0f} GPa")
print(f"Poisson's ratio nu: {nu:.2f}")
print(f"shear modulus G: {G/1e9:.2f} GPa")
print(f"biaxial modulus M: {M/1e9:.2f} GPa")
print(f"characteristic shear stress s0: {s0/MPa:.1f} MPa")
print(f"rate constant r0: {r0:.3e} 1/s")
print(f"strain per hop (chosen): {strain_per_hop:.1f}")
print(f"unbiased hop rate k0: {k0:.3e} 1/s")
print(f"implied barrier Q: {Q/charge:.2f} eV")
print(f"initial film stress: {S_init/MPa:.0f} MPa")
print(f"initial equivalent shear stress: {s_init/MPa:.1f} MPa")
print(f"initial u0 = s/s0: {u0:.3f}")
print(f"initial tanh(u0/2): {np.tanh(u0/2):.4f}")
print(f"initial bias sV/2: {bias/charge:.3f} eV")
print(f"initial flow speed-up sinh(u0)/u0: {np.sinh(u0)/u0:.3f}")
print(f"initial elastic in-plane strain: {100*S_init/M:.3f} %")
print(f"tau in simple shear: {tau_shear/hour:.3f} h")
print(f"tau of film: {tau_film/hour:.3f} h")
print(f"half-stress time, Eyring: {t_half/hour:.3f} h")
print(f"half-stress time, Newtonian: {t_half_newton/hour:.3f} h")
print(f"late stress, Eyring/Newtonian: {late_factor:.3f}")
print(f"ceiling of u after one tau: {u_ceiling:.3f}")
print(f"ceiling of film stress then: {np.sqrt(3)*s0*u_ceiling/MPa:.1f} MPa")
print("time h | tanh(u/2) | Eyring MPa | Newtonian MPa")
for t in table_hours:
    u = reduced_stress(t * hour / tau_film, u0)
    newton = S_init * np.exp(-t * hour / tau_film)
    print(f"{t:.0f} | {np.tanh(u/2):.4f} | {np.sqrt(3)*s0*u/MPa:.1f}"
          f" | {newton/MPa:.1f}")
print(f"fitted slope of ln tanh(u/2) per tau: {decay_slope:.6f}")
print(f"Brownian rate / sinh law: {ratio:.4f}")
print(f"same with doubled barrier: {ratio_high:.4f}")
print(f"second-order barrier rise: {-log_correction*kT/charge:.5f} eV")
print(f"trial pressure volume: {pressure_volume*1e27:.3f} nm^3")
print(f"half-stress time with pressure: {t_half_pressure/hour:.3f} h")
print(f"trial barrier spread: {barrier_spread/charge:.2f} eV")
print(f"half-stress time with spread: {t_half_spread/hour:.3f} h")
print(f"viscosity drop factor for +10 K, if Q is the activation enthalpy: {viscosity_10K:.3f}")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"wafer thickness: {wafer_thickness*1e3:.1f} mm")
print(f"wafer biaxial modulus (rough): {M_wafer/1e9:.0f} GPa")
print(f"wafer compliance correction: {wafer_compliance:.2e}")
print(f"expansion difference (rough): {expansion_difference:.1e} 1/K")
print(f"stress added on cooling to 300 K: {cooling_stress/MPa:.0f} MPa")
print("tests ok")
```

Output:

```
temperature: 1200 K
thermal energy kT: 0.1034 eV
activation volume V: 0.30 nm^3
zero-stress viscosity eta0: 3.0e+14 Pa s
Young's modulus E: 70 GPa
Poisson's ratio nu: 0.17
shear modulus G: 29.91 GPa
biaxial modulus M: 84.34 GPa
characteristic shear stress s0: 110.5 MPa
rate constant r0: 3.682e-07 1/s
strain per hop (chosen): 1.0
unbiased hop rate k0: 1.841e-07 1/s
implied barrier Q: 4.79 eV
initial film stress: 500 MPa
initial equivalent shear stress: 288.7 MPa
initial u0 = s/s0: 2.614
initial tanh(u0/2): 0.8635
initial bias sV/2: 0.270 eV
initial flow speed-up sinh(u0)/u0: 2.597
initial elastic in-plane strain: 0.593 %
tau in simple shear: 2.786 h
tau of film: 5.929 h
half-stress time, Eyring: 2.421 h
half-stress time, Newtonian: 4.109 h
late stress, Eyring/Newtonian: 0.661
ceiling of u after one tau: 0.772
ceiling of film stress then: 147.7 MPa
time h | tanh(u/2) | Eyring MPa | Newtonian MPa
1 | 0.7294 | 354.9 | 422.4
2 | 0.6162 | 275.1 | 356.8
4 | 0.4398 | 180.6 | 254.7
8 | 0.2240 | 87.2 | 129.7
16 | 0.0581 | 22.3 | 33.6
fitted slope of ln tanh(u/2) per tau: -1.000000
Brownian rate / sinh law: 0.9699
same with doubled barrier: 0.9850
second-order barrier rise: 0.00309 eV
trial pressure volume: 0.030 nm^3
half-stress time with pressure: 3.695 h
trial barrier spread: 0.10 eV
half-stress time with spread: 2.267 h
viscosity drop factor for +10 K, if Q is the activation enthalpy: 1.467
film thickness: 100 nm
wafer thickness: 0.7 mm
wafer biaxial modulus (rough): 180 GPa
wafer compliance correction: 2.68e-04
expansion difference (rough): 3.0e-06 1/K
stress added on cooling to 300 K: 228 MPa
tests ok
```
